\section*{Dual-phase-lag times, Fourier resonance and the cooling of a metal line}

\subsection*{Statement}

Let $q$ be a heat flux, $T$ a temperature, $\kappa$ the conductivity and $C$ the heat capacity per volume. All coefficients are constant, and there is no heat source. The first-order dual-phase-lag law and the balance that goes with it are
\begin{equation}
q+\tau_q\,\partial_t q=-\kappa\left(\nabla T+\tau_T\,\partial_t\nabla T\right),\qquad C\,\partial_t T=-\nabla\cdot q .
\label{law}
\end{equation}

\textbf{(a) Electrons and lattice.} In the two-temperature model the electrons (heat capacity $C_e$) conduct, the lattice (heat capacity $C_l$) does not, and the coupling $G$ exchanges heat between them. The lattice temperature $T=T_l$ obeys the temperature equation of (\ref{law}) with $C=C_e+C_l$ and
\begin{equation}
\tau_T=\frac{C_l}{G},\qquad \tau_q=\frac{C_eC_l}{G(C_e+C_l)},\qquad \Delta\equiv\tau_T-\tau_q=\frac{C_l^2}{G(C_e+C_l)}>0 .
\label{ttm}
\end{equation}

\textbf{(b) Phonon hydrodynamics.} The one-dimensional Guyer--Krumhansl equation is (\ref{law}) with $\tau_q=\tau_R$ and $\tau_T=9\tau_N/5$. Here $\tau_R$ and $\tau_N$ are the resistive and normal scattering times. If the viscous term is taken traceless, $\tau_T=4\tau_N/5$.

\textbf{(c) Fourier resonance.} If $\tau_T=\tau_q$ and the body starts in equilibrium, (\ref{law}) returns Fourier's solution.

\textbf{(d) Cooling time.} Let a line of length $L$ have both ends held at $T_0$, and let $T-T_0\propto\sin(\pi x/L)\,e^{-t/\theta}$. With the Fourier time $t_F=CL^2/(\pi^2\kappa)$, the slow decay time is
\begin{equation}
\theta=\frac12\left[t_F+\tau_T+\sqrt{(t_F+\tau_T)^2-4\tau_q t_F}\,\right]\approx t_F+\Delta ,
\label{theta}
\end{equation}
where the last form is correct to first order in the lags.

\subsection*{Question}

A model metal line has strong electron--phonon coupling, which here means $\Delta<t_F$. It loses heat through its ends alone. The assumed parameters are $C_e=$ 0.05 and $C_l=$ 1.5 J\,cm$^{-3}$\,K$^{-1}$, $G=$ 0.1 J\,cm$^{-3}$\,K$^{-1}$\,ps$^{-1}$, $\kappa=$ 40 W\,m$^{-1}$\,K$^{-1}$ and $L=$ 200 nm. They give $\tau_T=$ 15.0 ps and $\tau_q=$ 0.484 ps. How does $\theta$ respond if one parameter is changed and the others are kept?

\subsection*{Prediction by reasoning}

The cooling time is the Fourier time plus the lag difference. The second part arises because the electrons carry the heat while the lattice must first hand its share over to them.

\begin{enumerate}
\item \textbf{$G$ doubled.} The hand-over is faster and $t_F$ stays. $\Delta$ halves, so $\theta$ falls by about $\Delta/2=$ 7.26 ps.
\item \textbf{$L$ halved.} $t_F$ drops to a quarter, but $\Delta$ does not depend on $L$. So $\theta$ falls by about $3t_F/4=$ 117.79 ps, which is less than a reduction to one quarter.
\item \textbf{$C_e$ quadrupled.} Two effects compete. More heat must leave, so $t_F\propto C$ grows; a smaller share of it waits in the lattice, so $\Delta\propto 1/C$ shrinks. For a rise from $C$ to $C'$ the sum changes by $(C'-C)(t_F/C-\Delta/C')$. This is positive for $\Delta<t_F$, and $\theta$ rises by about 13.92 ps.
\item \textbf{Conduction by phonons instead.} Replace the line by a model dielectric film of thickness $L$ with the same diffusivity $\kappa/C$, hence the same $t_F$. Its resistive time is assumed to be $\tau_R=$ 9 ps, and $\tau_N$ is raised from an assumed 2.5 ps to 5 ps and 7.5 ps. With $\tau_T=9\tau_N/5$, each step lengthens $\theta$ by about 4.50 ps. The middle value satisfies $\tau_N=5\tau_R/9$, the resonance, where $\theta=t_F$. Below it the film cools faster than Fourier's law says, above it more slowly.
\end{enumerate}

By (\ref{ttm}), no finite change of $G$, $L$ or $C_e$ brings the metal line to resonance, since $\Delta$ stays positive.

\subsection*{Calculation}

The table gives the square-root form of (\ref{theta}) beside the estimate. All times are in ps. Shifts of $\theta$ are counted from the reference line for the metal and from the first film row for the film.

\begin{center}
\begin{tabular}{lccccc}
\hline
Case & $t_F$ & $\Delta$ & $t_F+\Delta$ & $\theta$ & Shift \\
\hline
Metal, reference & 157.05 & 14.52 & 171.56 & 171.61 & \\
$G$ doubled & 157.05 & 7.26 & 164.31 & 164.32 & $-$7.29 \\
$L$ halved & 39.26 & 14.52 & 53.78 & 53.91 & $-$117.70 \\
$C_e$ quadrupled & 172.25 & 13.24 & 185.48 & 185.61 & $+$14.00 \\
\hline
Film, $\tau_N=$ 2.5 & 157.05 & $-$4.50 & 152.55 & 152.27 & \\
Film, $\tau_N=$ 5 & 157.05 & 0 & 157.05 & 157.05 & $+$4.78 \\
Film, $\tau_N=$ 7.5 & 157.05 & 4.50 & 161.55 & 161.81 & $+$9.55 \\
\hline
\end{tabular}
\end{center}

Every predicted sign is confirmed.

\subsection*{Proofs}

\textbf{(a)} The two-temperature equations are
\begin{equation}
C_e\,\partial_t T_e=\kappa\,\partial_x^2T_e-G(T_e-T_l),\qquad C_l\,\partial_t T_l=G(T_e-T_l).
\label{pair}
\end{equation}
The second gives $T_e=T_l+(C_l/G)\,\partial_tT_l$. Put this into the sum of both equations and write $T$ for $T_l$:
\begin{equation}
C\left(\partial_tT+\tau_q\,\partial_t^2T\right)=\kappa\left(\partial_x^2T+\tau_T\,\partial_t\partial_x^2T\right),
\label{dpl}
\end{equation}
with the times (\ref{ttm}). Taking the divergence of the law in (\ref{law}) and using its balance gives the same equation. The right side of the law equals $-\kappa\,\partial_xT_e$, so the electronic heat flux is $q+\tau_q\,\partial_tq$, not $q$ itself.

\textbf{(b)} For phonons of speed $v$ with $\kappa=Cv^2\tau_R/3$, the Guyer--Krumhansl equation reads
\begin{equation}
q+\tau_R\,\partial_tq=-\kappa\nabla T+\frac{v^2\tau_R\tau_N}{5}\left[\nabla^2q+2\nabla(\nabla\cdot q)\right].
\label{gk}
\end{equation}
In one dimension the bracket is $3\,\partial_x^2q$, and the balance turns it into $-3C\,\partial_t\partial_xT$. Since $Cv^2\tau_R=3\kappa$, the last term becomes $-\kappa(9\tau_N/5)\,\partial_t\partial_xT$. A traceless viscous term has $1/3$ in place of the factor 2. The bracket is then $(4/3)\,\partial_x^2q$, and $9/5$ becomes $4/5$.

\textbf{(c)} For $\tau_T=\tau_q=\tau$ the law is $(1+\tau\,\partial_t)(q+\kappa\nabla T)=0$. Hence $q+\kappa\nabla T$ equals its initial value times $e^{-t/\tau}$. In equilibrium $q=0$ and $\nabla T=0$, so this value is zero and $q=-\kappa\nabla T$ at all later times. The balance is then the heat equation with the same initial and boundary data.

\textbf{(d)} Inserting the sine mode into (\ref{dpl}) gives
\begin{equation}
P(\theta)=\theta^2-(t_F+\tau_T)\,\theta+\tau_qt_F=0 ,
\label{quad}
\end{equation}
whose larger root is (\ref{theta}). Dividing by $\theta$ and rearranging,
\begin{equation}
\theta-(t_F+\Delta)=\tau_q\left(1-\frac{t_F}{\theta}\right).
\label{rest}
\end{equation}
As the lags shrink together, $\theta\to t_F$ and the right side is of second order, which proves the estimate.

The sign follows from $P(t_F)=-t_F\Delta$. If $\Delta>0$, then $t_F$ lies between the roots and $\theta>t_F$. If $\Delta<0$, the roots are real and $\tau_q<t_F$, then $t_F$ lies outside the roots. Their product $\tau_qt_F$ is below $t_F^2$, so both are smaller than $t_F$ and $\theta<t_F$. If $\Delta=0$, the roots are $t_F$ and $\tau_q$, and $\theta=t_F$ for $\tau_q<t_F$.